# Wafer temperature overshoot after lamp shut-off with an exponentially decaying lamp: a program that tests the result

```python
"""
Result under test: a wafer absorbing P*exp(-t/tau) after lamp shut-off, with
constant loss L < P, overshoots by
    D = (tau/C) * (P - L - L*ln(P/L))   at time   tau*ln(P/L).
P, L : absorbed and lost power per wafer area, both faces counted (W/cm2)
C    : heat capacity per wafer area (J/(cm2 K)); tau : lamp decay time (s)
D    : peak temperature minus temperature at shut-off (K)
Also tested: corrections for temperature-dependent loss, conduction through
the wafer thickness, and a filament that cools by its own radiation.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def overshoot(P, L, C, tau):
    return tau / C * (P - L - L * np.log(P / L)) if P > L else 0.0


def integrated_peak(power, loss, heat, t_end):
    """Integrate the energy balance and search the trajectory for its maximum."""
    sol = solve_ivp(lambda t, y: [(power(t) - loss(y[0])) / heat(y[0])],
                    (0, t_end), [0.0], method="DOP853", rtol=1e-11,
                    atol=1e-11, dense_output=True, max_step=t_end / 100)
    assert sol.success
    grid = np.linspace(0, t_end, 2001)
    i = int(np.argmax(sol.sol(grid)[0]))
    if i == 0:
        return 0.0, 0.0
    assert i < len(grid) - 1
    best = minimize_scalar(lambda t: -sol.sol(t)[0], method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]),
                           options={"xatol": 1e-10})
    return best.x, -best.fun


# Rough typical values for a lamp spike anneal of a silicon wafer
thickness = 0.0775          # cm
density = 2.33              # g/cm3
specific_heat = 0.95        # J/(g K), near the anneal temperature
heat_slope = 1.5e-4         # J/(g K2)
conductivity = 0.25         # W/(cm K), near the anneal temperature
emissivity = 0.7            # each face
T_off_C = 1050.0            # Celsius
ramp = 250.0                # K/s at shut-off
tau = 0.10                  # s
gas_conductivity = 0.06     # W/(m K), nitrogen, hot
gas_gap = 0.005             # m, each face
T_wall = 300.0              # K

T_off = T_off_C + zero_Celsius
C = density * specific_heat * thickness
L = 2 * emissivity * Stefan_Boltzmann * T_off**4 * 1e-4
P = L + C * ramp
log_ratio = np.log(P / L)
D = overshoot(P, L, C, tau)
t_peak = tau * log_ratio


def lamp(t):
    return P * np.exp(-t / tau)


def constant_heat(y):
    return C


# Main result against integration, over a wide range of power ratios
worst = 0.0
for ratio in (0.6, 1.05, 1.5, P / L, 6.0, 20.0):
    p0 = ratio * L
    t_num, d_num = integrated_peak(lambda t: p0 * np.exp(-t / tau),
                                   lambda y: L, constant_heat, 8 * tau)
    d_formula = overshoot(p0, L, C, tau)
    worst = max(worst, abs(d_num - d_formula))
    assert abs(d_num - d_formula) < 1e-6
    assert abs(t_num - tau * max(np.log(ratio), 0)) < 1e-5
    if ratio > 1:
        assert d_num < tau * (p0 - L) / C
    if ratio == 1.05:
        excess = ratio - 1
        quadratic = tau * L * excess**2 / (2 * C)
        # next term of the series is -2*excess/3, the one after excess**2/2
        assert abs(d_num / quadratic - 1 + 2 * excess / 3) < excess**2
t_num, D_num = integrated_peak(lamp, lambda y: L, constant_heat, 8 * tau)

# Sensitivity to the loss at fixed absorbed power
step = 0.01
up = integrated_peak(lamp, lambda y: L + step, constant_heat, 8 * tau)[1]
down = integrated_peak(lamp, lambda y: L - step, constant_heat, 8 * tau)[1]
slope_num = (up - down) / (2 * step)
assert abs(slope_num + t_peak / C) < 1e-4

# Loss that grows with temperature
G = 4 * L / T_off
first_order = -G * tau**2 / C**2 * (P * log_ratio - P + L
                                   - L * log_ratio**2 / 2)
small = 0.01
D_small = integrated_peak(lamp, lambda y: L + small * G * y,
                          constant_heat, 8 * tau)[1]
assert abs((D_small - D_num) / (small * first_order) - 1) < 0.01
D_radiation = integrated_peak(lamp, lambda y: L * (1 + y / T_off)**4,
                              constant_heat, 8 * tau)[1]

# Heat capacity that grows with temperature
D_heat = integrated_peak(lamp, lambda y: L,
                         lambda y: C * (1 + heat_slope * y / specific_heat),
                         8 * tau)[1]

# Gas conduction from both faces, at the same absorbed power
gas_loss = 2 * gas_conductivity / gas_gap * (T_off - T_wall) * 1e-4
D_gas = overshoot(P, L + gas_loss, C, tau)

# Back-face radiation suppressed, at the same ramp rate
D_one_face = overshoot(L / 2 + C * ramp, L / 2, C, tau)


# Filament cooling by its own radiation: integrate its temperature, scaled
# to one at shut-off, together with the wafer; initial power slope -1/tau
def filament_and_wafer(t, y):
    return [-y[0]**4 / (4 * tau), (P * y[0]**4 - L) / C]


fil = solve_ivp(filament_and_wafer, (0, 8 * tau), [1.0, 0.0],
                method="DOP853", rtol=1e-11, atol=1e-11,
                t_eval=np.linspace(0, 8 * tau, 20001))
D_filament_num = fil.y[1].max()
D_filament = tau / C * (4 * P + 4 * L / 3 - 16 * L / 3 * (P / L)**0.75)
assert abs(D_filament_num - D_filament) < 1e-4


def filament_power(t):
    return P * (1 + 0.75 * t / tau)**(-4 / 3)


assert np.max(np.abs(P * fil.y[0]**4 - filament_power(fil.t))) < 1e-6

# Heat conduction through the thickness: light absorbed at the front face,
# half the loss at each face
cells = 60
h = thickness / cells
diffusivity = conductivity / (density * specific_heat)
laplacian = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1
A = diffusivity / h**2 * laplacian
cell_heat = density * specific_heat * h


def slab(power, t_end):
    """Return front-minus-mean at shut-off and front, mean, back overshoots."""
    def rate(t, y, p):
        dy = A @ y
        dy[0] += (p(t) - L / 2) / cell_heat
        dy[-1] -= L / 2 / cell_heat
        return dy

    def run(p, start, end, times):
        s = solve_ivp(lambda t, y: rate(t, y, p), (0, end), start,
                      method="BDF", jac=A, rtol=1e-8, atol=1e-7,
                      t_eval=times)
        assert s.success
        return s

    heating = run(lambda t: P, np.zeros(cells), 0.1, [0.1])
    s = run(power, heating.y[:, -1], t_end, np.linspace(0, t_end, 4001))
    front = s.y[0] + (power(s.t) - L / 2) * h / (2 * conductivity)
    back = s.y[-1] - L / 2 * h / (2 * conductivity)
    mean = s.y.mean(axis=0)
    return (front[0] - mean[0], front.max() - front[0],
            mean.max() - mean[0], back.max() - back[0])


offset, D_front, D_mean, D_back = slab(lamp, 5 * tau)
offset_formula = thickness / conductivity * (P / 3 - L / 12)
assert abs(offset - offset_formula) < 5e-3
assert abs(D_mean - D) < 0.01
b = C * thickness / (3 * conductivity * tau)
assert (1 - b) * P > L
D_front_formula = overshoot((1 - b) * P, L, C, tau)
D_back_formula = overshoot((1 + b / 2) * P, L, C, tau)
# slowly-changing-flux formulas: error set by conduction time over tau
assert abs(D_front / D_front_formula - 1) < 0.04
assert abs(D_back / D_back_formula - 1) < 0.04
long_tau = 4 * tau
_, front_long, _, back_long = slab(lambda t: P * np.exp(-t / long_tau),
                                   5 * long_tau)
assert abs(front_long / overshoot((1 - b / 4) * P, L, C, long_tau) - 1) < 5e-3
assert abs(back_long / overshoot((1 + b / 8) * P, L, C, long_tau) - 1) < 5e-3
conduction_time = thickness**2 / (np.pi**2 * diffusivity)
_, D_front_filament, _, D_back_filament = slab(filament_power, 8 * tau)

print("INPUTS (rough typical values)")
print(f"wafer thickness                     {thickness*1e4:.0f} um")
print(f"density                             {density:.2f} g/cm3")
print(f"specific heat                       {specific_heat:.2f} J/(g K)")
print(f"specific-heat slope                 {heat_slope:.1e} J/(g K2)")
print(f"thermal conductivity                {conductivity:.2f} W/(cm K)")
print(f"emissivity of each face             {emissivity:.2f}")
print(f"shut-off temperature                {T_off_C:.0f} C")
print(f"shut-off temperature                {T_off:.2f} K")
print(f"ramp rate at shut-off               {ramp:.0f} K/s")
print(f"lamp decay time tau                 {tau*1e3:.0f} ms")
print(f"gas conductivity                    {gas_conductivity:.2f} W/(m K)")
print(f"gas gap at each face                {gas_gap*1e3:.0f} mm")
print(f"wall temperature for gas loss       {T_wall:.0f} K")
print("MAIN RESULT")
print(f"heat capacity per area C            {C:.4f} J/(cm2 K)")
print(f"loss L                              {L:.2f} W/cm2")
print(f"absorbed power P                    {P:.2f} W/cm2")
print(f"ratio P/L                           {P/L:.3f}")
print(f"ln(P/L)                             {log_ratio:.4f}")
print(f"bracket P-L-L ln(P/L)               {D*C/tau:.2f} W/cm2")
print(f"time of peak, formula               {t_peak*1e3:.1f} ms")
print(f"time of peak, integration           {t_num*1e3:.1f} ms")
print(f"overshoot, formula                  {D:.3f} K")
print(f"overshoot, integration              {D_num:.3f} K")
print(f"peak temperature                    {T_off_C+D:.1f} C")
print(f"upper bound tau(P-L)/C              {tau*(P-L)/C:.1f} K")
print(f"largest error over six ratios       {worst:.1e} K")
print(f"dD/dL at fixed P, integration       {slope_num:.3f} K cm2/W")
print("NEGLECTED EFFECTS, ONE AT A TIME")
print(f"loss slope G = 4L/T                 {G:.4f} W/(cm2 K)")
print(f"change from G, first order          {first_order:.3f} K")
print(f"change from full T^4 loss           {D_radiation-D:.3f} K")
print(f"change from heat-capacity slope     {D_heat-D:.3f} K")
print(f"gas loss, both faces                {gas_loss:.2f} W/cm2")
print(f"change from gas loss at fixed P     {D_gas-D:.3f} K")
print(f"overshoot with filament law         {D_filament:.2f} K")
print(f"change from filament law            {D_filament-D:.2f} K")
print(f"conduction time d^2/(pi^2 alpha)    {conduction_time*1e3:.2f} ms")
print(f"conduction parameter b              {b:.4f}")
print(f"front minus mean at shut-off        {offset:.2f} K")
print(f"front overshoot, formula            {D_front_formula:.2f} K")
print(f"front overshoot, conduction run     {D_front:.2f} K")
print(f"back overshoot, formula             {D_back_formula:.2f} K")
print(f"back overshoot, conduction run      {D_back:.2f} K")
print("JOINT RUN AND SENSITIVITY")
print(f"front, filament law + conduction    {D_front_filament:.2f} K")
print(f"back, filament law + conduction     {D_back_filament:.2f} K")
print(f"mean, no back loss, same ramp       {D_one_face:.2f} K")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values)
wafer thickness                     775 um
density                             2.33 g/cm3
specific heat                       0.95 J/(g K)
specific-heat slope                 1.5e-04 J/(g K2)
thermal conductivity                0.25 W/(cm K)
emissivity of each face             0.70
shut-off temperature                1050 C
shut-off temperature                1323.15 K
ramp rate at shut-off               250 K/s
lamp decay time tau                 100 ms
gas conductivity                    0.06 W/(m K)
gas gap at each face                5 mm
wall temperature for gas loss       300 K
MAIN RESULT
heat capacity per area C            0.1715 J/(cm2 K)
loss L                              24.33 W/cm2
absorbed power P                    67.22 W/cm2
ratio P/L                           2.763
ln(P/L)                             1.0162
bracket P-L-L ln(P/L)               18.16 W/cm2
time of peak, formula               101.6 ms
time of peak, integration           101.6 ms
overshoot, formula                  10.587 K
overshoot, integration              10.587 K
peak temperature                    1060.6 C
upper bound tau(P-L)/C              25.0 K
largest error over six ratios       5.7e-14 K
dD/dL at fixed P, integration       -0.592 K cm2/W
NEGLECTED EFFECTS, ONE AT A TIME
loss slope G = 4L/T                 0.0736 W/(cm2 K)
change from G, first order          -0.321 K
change from full T^4 loss           -0.312 K
change from heat-capacity slope     -0.009 K
gas loss, both faces                2.46 W/cm2
change from gas loss at fixed P     -1.385 K
overshoot with filament law         13.55 K
change from filament law            2.96 K
conduction time d^2/(pi^2 alpha)    5.39 ms
conduction parameter b              0.1773
front minus mean at shut-off        6.32 K
front overshoot, formula            6.41 K
front overshoot, conduction run     6.52 K
back overshoot, formula             12.86 K
back overshoot, conduction run      12.78 K
JOINT RUN AND SENSITIVITY
front, filament law + conduction    9.28 K
back, filament law + conduction     15.75 K
mean, no back loss, same ramp       14.29 K
finished without a failed check
```
